# Does stronger grating feedback always improve a distributed-feedback laser?

## Question

I am comparing quarter-wave-shifted distributed-feedback (DFB) lasers that differ only in grating strength. A larger coupling coefficient $\kappa$ returns more light to the cavity, so the lasing mode needs less gain. It seems to follow that I should make $\kappa L$ as large as fabrication allows: the threshold falls, and the favoured mode ought to be ever safer from its neighbours.

Yet I am told that a strongly coupled laser can start on one mode and lose single-mode operation when driven harder, because of "spatial hole burning". How can more feedback for the right mode end up helping a wrong one? And is there a definite coupling above which this happens?

## Answer

Stronger feedback does lower the threshold of the main mode. Single-mode operation depends on something else: the difference between the gain the main mode receives and the gain every other mode would need. That difference changes with power, because the main mode reshapes the gain and the refractive index in which its competitors live.

### The cavity at threshold

Take an index grating in a cavity of length $L$, perfectly antireflecting facets and a quarter-wave shift at the centre. With time factor $e^{i\omega t}$, let $R$ be the amplitude travelling right and $S$ the one travelling left. Their slow variation obeys

$$R'=sR-i\kappa S,\qquad S'=-sS+i\kappa R,\qquad s=\alpha-i\delta .$$

Here $\alpha$ is the net amplitude gain per length and $\delta$ the detuning from the Bragg condition. If $g$ is the modal power gain and $\alpha_i$ the internal loss, $2\alpha=g-\alpha_i$.

For uniform $s$ the coefficient matrix squares to $\gamma^2=s^2+\kappa^2$ times the unit matrix, because $(-i\kappa)(i\kappa)=\kappa^2$. Its exponential is therefore $\cosh\gamma z$ plus the matrix times $\sinh(\gamma z)/\gamma$. No light enters at the left facet, so $R(0)=0$. With $S(0)=1$,

$$R=-\frac{i\kappa}{\gamma}\sinh\gamma z,\qquad S=\cosh\gamma z-\frac{s}{\gamma}\sinh\gamma z .$$

The quarter-wave shift multiplies each wave by $-i$ as it passes. Let $\rho=R/S$ just left of the centre. Just right of it, $R_r=-i\rho S$ and $S_r=iS$, so $S_r/R_r=-1/\rho$. Mirror symmetry requires this ratio to equal $\rho$. Hence $\rho^2=-1$, which gives two families:

$$\rho=-i:\ (\kappa+s)\tanh\frac{\gamma L}{2}=\gamma,\qquad
\rho=+i:\ (s-\kappa)\tanh\frac{\gamma L}{2}=\gamma .$$

The main mode belongs to the first family and sits at $\delta=0$, with real threshold gain $s=\alpha_0$. For strong coupling $\gamma\approx\kappa$ and $\tanh(\kappa L/2)\approx1-2e^{-\kappa L}$. To leading order, then,

$$(\kappa+\alpha_0)(1-2e^{-\kappa L})\approx\kappa
\quad\Longrightarrow\quad \alpha_0\approx2\kappa e^{-\kappa L}.$$

This is the true part of your argument. At $\kappa L=5$ it gives $\alpha_0L\approx0.067$; the full equation gives 0.068.

### The price is concentrated light

The same threshold condition fixes how strongly light gathers at the phase shift. Write $t=\tanh(\gamma L/2)=\gamma/(\kappa+\alpha_0)$. Then

$$\sinh^2\frac{\gamma L}{2}=\frac{t^2}{1-t^2}
=\frac{\gamma^2}{(\kappa+\alpha_0)^2-\gamma^2}
=\frac{\gamma^2}{2\kappa\alpha_0},$$

where the last step uses $\gamma^2=\kappa^2+\alpha_0^2$. At the centre $|R|=|S|$, while the facet intensity is 1. Therefore

$$\frac{|R|^2+|S|^2\ \text{at centre}}{|R|^2+|S|^2\ \text{at facet}}
=\frac{2\kappa^2}{\gamma^2}\sinh^2\frac{\gamma L}{2}=\frac{\kappa}{\alpha_0}.$$

Low threshold and concentrated intensity are thus two readings of one number. For strong coupling the ratio approaches $e^{\kappa L}/2$.

Centre and facet are equally bright when $\alpha_0=\kappa$. Then $\gamma=\sqrt2\,\kappa$, and the threshold equation becomes $\tanh(\kappa L/\sqrt2)=1/\sqrt2$, so

$$\kappa L=\sqrt2\,\operatorname{artanh}\frac1{\sqrt2}=\sqrt2\ln(1+\sqrt2)\approx1.25 .$$

The profile is balanced there, but not flat. At the left facet $R=0$, and the wave equations give an intensity slope of $-2\alpha_0$, so the light first dips on the way inward.

### How the light burns a hole

Let $N$ be the carrier density, $N_0$ its transparency value, $\tau$ the carrier lifetime, $a$ the differential gain and $\Gamma$ the confinement factor. Assume linear recombination. Assume also that carrier diffusion washes out the half-wavelength standing-wave pattern, so that only the summed power of the two waves matters, but is negligible over the much longer hole. In steady state, pumping balances recombination and stimulated emission, which gives

$$g(z)=\Gamma a(N-N_0)=\frac{g_0}{1+I(z)},\qquad
I=\frac{P}{P_{\rm sat}},\qquad P_{\rm sat}=\frac{\hbar\omega\,wd}{\Gamma a\tau}.$$

Here $g_0$ is the gain the same pump would give without light, $P$ is the summed power of both waves, and $wd$ is the active cross-section. Gain is depleted most where light is strongest.

The main mode must still balance its own losses. Subtracting the equations for $|R|^2$ and $|S|^2$ cancels the coupling terms:

$$\frac{d}{dz}\left(|R|^2-|S|^2\right)=(g-\alpha_i)\left(|R|^2+|S|^2\right).$$

Integrated over the cavity, this says that the power leaving both facets equals $\int(g-\alpha_i)P\,dz$. The balance is weighted by the main mode's intensity. It holds down the gain near the bright centre, but lets gain rise in the dim outer regions as the pump increases. A mode that lives more in those regions can use it.

The carriers also change the index. With Henry factor $\alpha_H$, a gain change $\Delta g=g-g_{\rm th}$ shifts the local propagation constant by $-\alpha_H\Delta g/2$. Since detuning enters $s$ as $-i\delta$,

$$s(z)=\frac{g(z)-\alpha_i}{2}+\frac{i\alpha_H}{2}\left[g(z)-g_{\rm th}\right]-i\delta .$$

So the gain hole is also an index bump.

### When a second mode starts

Put a very weak second mode into this frozen profile. In time-dependent form, each wave equation gains a term $v_g^{-1}\partial_t$. A field growing as $e^{v_g\mu t}$ therefore obeys the same equations with $s$ replaced by $s-\mu$. The main mode has $\mu=0$. Every other mode must have $\operatorname{Re}\mu<0$, and I define the modal power-gain margin as $-2\operatorname{Re}\mu$ for the most dangerous one.

To see what the hole does near threshold, compare two solutions, 1 and 2, of the same family. Direct substitution gives

$$\frac{d}{dz}(R_1S_2-S_1R_2)=\left[(s_1-\mu_1)-(s_2-\mu_2)\right](R_1S_2+S_1R_2).$$

The bracket on the left vanishes at the facet, where both $R$ are zero, and at the centre, where both solutions have the same $R/S$. The right side therefore integrates to zero over half the cavity. For a small change $\delta s$,

$$\delta\mu=\int_0^{L/2}\delta s\,W\,dz,\qquad
W=\frac{RS}{\int_0^{L/2}RS\,dz}.$$

For a side mode $W$ is complex. Its real part integrates to one and its imaginary part to zero, so the uniform detuning drops out of the growth rate:

$$\operatorname{Re}\delta\mu=\frac12\int_0^{L/2}\Delta g\,
(\operatorname{Re}W-\alpha_H\operatorname{Im}W)\,dz .$$

The first term is extra gain where the side mode has weight. The second is the index bump changing how well the grating confines that mode. At threshold the two side modes at opposite detunings have complex-conjugate weights, so the index term helps one and hinders the other.

This is a small-signal result, and extrapolating it can mislead badly. For $\kappa L=3$ in the example below, at $P_{\rm out}/P_{\rm sat}=0.001$ per facet, it gives a growth-rate shift of 0.00266 per cavity transit, in agreement with the directly solved modes. The threshold margin of 35.6 cm⁻¹ corresponds to an amplitude rate of $\tfrac12(35.6)(0.04)=0.71$ per transit. A straight line would reach zero at $0.001\times0.71/0.00266=0.27$ saturation powers, about 1.0 mW. The full saturated calculation finds no loss of stability up to 10 mW. The boundary has to come from the full problem.

### Numbers for a 1550 nm laser

Take round values, roughly typical of an InGaAsP/InP laser: $L=400$ µm, $w=1.5$ µm, $d=0.15$ µm, $\Gamma=0.30$, $a=2.5\times10^{-16}$ cm², $N_0=10^{18}$ cm⁻³, $\tau=1$ ns, $\alpha_i=20$ cm⁻¹ and $\alpha_H=4$. The group index is 3.7. These give $P_{\rm sat}=3.85$ mW. All of them stay fixed while $\kappa L$ changes.

As a sample of the current arithmetic, at $\kappa L=5$ the threshold gain is $20+2(0.0683)/0.04=23.4$ cm⁻¹. The carrier density is then $10^{18}+23.4/(0.30\times2.5\times10^{-16})=1.31\times10^{18}$ cm⁻³. Multiplying by $e$ and the active volume of 90 µm³, and dividing by $\tau$, gives 18.9 mA.

| $\kappa L$ | centre/facet | threshold, mA | threshold margin, cm⁻¹ | result up to 10 mW per facet |
|---|---:|---:|---:|---|
| 1.25 | 1.0 | 30.2 | 34.1 | stable; lowest margin 32.5 cm⁻¹ |
| 2 | 2.9 | 25.0 | 36.6 | stable; lowest margin 17.1 cm⁻¹ |
| 3 | 9.1 | 21.4 | 35.6 | stable; lowest margin 4.4 cm⁻¹ |
| 4 | 26 | 19.7 | 32.1 | lost at 2.7 mW |
| 5 | 73 | 18.9 | 27.9 | lost at 0.47 mW |

Three things stand out. First, even the threshold margin does not rise indefinitely. Its largest value on a scan from 0.5 to 8, in steps of 0.25, is 36.7 cm⁻¹ at $\kappa L=2.25$.

Second, threshold margin is a poor guide to behaviour under power. The cases 1.25 and 3 start within 2 cm⁻¹ of each other, but their lowest margins differ by a factor of seven.

Third, a low threshold need not mean a low operating current. For 10 mW per facet, $\kappa L=1.25$ needs 63 mA and $\kappa L=3$ needs 71 mA, although the latter starts lasing sooner. More of its generated light is lost inside the cavity.

So there is a boundary here, between $\kappa L=3$ and 4 for operation up to 10 mW, but it is not universal. In this model the stability problem depends on $\kappa L$, $\alpha_iL$, $\alpha_H$ and $P_{\rm out}/P_{\rm sat}$. With the first three fixed, the limiting power scales with $P_{\rm sat}$. For the values above the margin at 10 mW vanishes between $\kappa L=3.4$ and 3.6. The case $\kappa L=3$ is close to the edge: its margin at 10 mW falls to 2.2 cm⁻¹ for $\alpha_H=5$ and to 0.2 cm⁻¹ for $\alpha_H=6$, while $\kappa L=2$ keeps about 13 cm⁻¹ at $\alpha_H=6$.

### Inside the strongest case

At the limit for $\kappa L=5$, the modal gain is 67 cm⁻¹ at the facets and 11 cm⁻¹ at the centre. The centre has less gain than the internal loss: the mode is brightest where the medium is a net absorber, and is fed from the outer parts of the cavity. The threatening mode lies 2.2 nm to the short-wavelength side.

The two parts of the hole can be separated in this frozen profile. With one part removed, the main mode's own growth rate is no longer zero, so the margin is now taken from the difference between the two growth rates. Keeping the gain variation but removing the index variation leaves a margin of 8.7 cm⁻¹. Keeping the index variation with uniform average gain leaves 13.7 cm⁻¹. Each alone reduces the threshold value of 27.9 cm⁻¹, but neither brings it to zero. Together they do. The two reductions, 19.2 and 14.1 cm⁻¹, add to more than 27.9, so their effects are not simply additive.

At 1.5 times the limiting power, the unstable mode should grow at 0.057 per transit, with a frequency offset of 8.68 radians per transit. Propagating a weak wave through the same frozen profile gives 0.058 and 8.68.

A simulation with both waves and live carriers tests the boundary without assuming a single mode. It starts from the single-mode state with a small disturbance and runs for 1000 transits, about 5 ns. At 0.28 mW, below the limit, only about $10^{-6}$ % of the final power lies outside the main line. At the pump whose single-mode state would emit 0.71 mW, above the limit, 45 % does.

The wavelength of that second line needs care. It appears 30.3 nm above the main line, which is not a physical prediction. The simulation divides the cavity into 40 cells, and each wave moves one cell per time step. Multiplying both fields by $(-1)^{j+n}$, for cell $j$ and step $n$, leaves the propagation rules unchanged, because $j+n$ changes by 2 or 0 along a ray. Every mode therefore has a numerical copy with the same gain, displaced by $40\pi$ radians per transit.

One radian per transit is $\lambda^2/(2\pi n_gL)=0.258$ nm, so the displacement is 32.5 nm. Removing it puts the line at $30.3-32.5=-2.2$ nm, where the unstable mode is expected. I therefore read the line as a copy of that mode. Why the copy prevailed over the original was not determined. The run shows that the original state does not survive on this grid, but since the winning line is the copy, it does not by itself prove that the physical mode grows when the carriers respond. Linearising the wave and carrier equations together about the single-mode state does: it puts the limit at 0.474 mW for $\kappa L=5$ and 2.75 mW for $\kappa L=4$, against 0.472 and 2.70 mW in the frozen profile. In any case, the 45 % should not be read as a prediction of how a real pair of lines would share power.

### How far to trust this for a real device

The coupling at $\kappa L=5$, 125 cm⁻¹, was taken to expose the mechanism, not as a design to copy. The estimates below are for that case at its limiting power, unless stated otherwise.

The weakest assumption is the constant carrier lifetime. With rough recombination coefficients of $10^8$ s⁻¹, $10^{-10}$ cm³/s and $5\times10^{-29}$ cm⁶/s for the linear, quadratic and cubic terms, the differential recombination rate varies by 61 % of its mean along the cavity. The threshold current becomes 6 mA instead of 19 mA. The absolute currents above are therefore not predictions, and the limiting powers move as well: with these coefficients they fall from 0.47 to 0.36 mW at $\kappa L=5$ and from 2.7 to 2.3 mW at $\kappa L=4$, while $\kappa L=3$ keeps a margin of 4.1 cm⁻¹ at 10 mW.

The gain spectrum matters too. For a gain peak 10 nm away and a parabolic half-width of 30 nm, the gain differs by about 5 % between the two modes. At the limit the local gain runs from 11 to 67 cm⁻¹, so this is a difference of roughly 0.5 to 3 cm⁻¹, depending on where the side mode has its weight. Giving the short-wavelength mode 5 % more or less gain moves the limit from 0.47 mW to 0.38 or 0.62 mW. At $\kappa L=4$, where the margin falls slowly with power, the same 5 % moves the limit from 2.7 mW to about 1.9 or 4.4 mW.

The remaining effects are smaller. With a compression coefficient of $10^{-17}$ cm³, gain compression at the centre is about 3 %. For a diffusion length of 1 µm, diffusion changes the gain by less than 0.1 % on average along the cavity, and by about 0.8 % at the sharp tip of the hole at the phase shift. The same diffusion leaves only 0.15 % of the half-wavelength standing-wave pattern in weak light. At the bright centre, where stimulated emission shortens the carrier lifetime about sevenfold, about 1 % is left. Heating is about 3 K if all electrical power becomes heat, at 1.2 V and 80 K/W.

Real facets also reflect. A residual 0.1 % at both facets, with equal phases, changes the threshold margin from 27.9 cm⁻¹ to between 25.7 and 28.4 cm⁻¹. Weaker gratings are more sensitive. For the worst facet phases, 0.1 % lowers the threshold margin from 34 to 25 cm⁻¹ at $\kappa L=1.25$ and from 37 to 31 cm⁻¹ at $\kappa L=2$; 1 % lowers it to about 7 and 21 cm⁻¹. Cleaved or highly reflecting facets are a different cavity and need their own calculation.

For a phase-shifted laser with facet reflections of about 0.1 % or less and parameters near these, a coupling of about 1.25 to 2 gives up some threshold current and keeps a substantial margin up to 10 mW. Close enough to threshold, a stronger grating such as $\kappa L=4$ needs less current and still has a positive margin, so it can suit a laser that only has to run at very low power. The quantity to compare is the margin at the intended output power, not the threshold alone. The values for the basic model are in the numerical output below.

## Computed results

```
Cavity length: 400 um; wavelength: 1550 nm
Active width: 1.50 um; thickness: 0.15 um
Confinement: 0.30; Henry factor: 4.0
Differential gain: 2.50e-16 cm2
Transparency density: 1.00e+18 cm^-3
Carrier lifetime: 1.00 ns
Internal loss: 20.0 cm^-1
Group index: 3.70; mode index: 3.20
Saturation power: 3.845 mW; transit: 4.937 ps
Balanced centre/facet coupling kappa*L: 1.2465
Largest threshold margin on scan: 36.72 cm^-1 at kappa*L=2.25
kappa*L=1.25: alpha0*L=1.2429, centre/facet=1.01, I_th=30.21 mA, margin=34.07 cm^-1
  single-mode up to 10.000 mW/facet, current=63.34 mA, lowest margin=32.45 cm^-1
kappa*L=2.00: alpha0*L=0.6971, centre/facet=2.87, I_th=24.97 mA, margin=36.63 cm^-1
  single-mode up to 10.000 mW/facet, current=64.24 mA, lowest margin=17.08 cm^-1
kappa*L=3.00: alpha0*L=0.3283, centre/facet=9.14, I_th=21.42 mA, margin=35.57 cm^-1
  single-mode up to 10.000 mW/facet, current=70.74 mA, lowest margin=4.39 cm^-1
kappa*L=4.00: alpha0*L=0.1518, centre/facet=26.35, I_th=19.72 mA, margin=32.10 cm^-1
  single-mode limit 2.698 mW/facet, current=41.81 mA
kappa*L=5.00: alpha0*L=0.0683, centre/facet=73.23, I_th=18.92 mA, margin=27.87 cm^-1
  single-mode limit 0.472 mW/facet, current=28.98 mA
Overlap shift, kappa*L=3, I0=0.001: 0.002662+0.004843j per transit
Direct shift, same state: 0.002660+0.004840j per transit
Detailed case: kappa*L=5.00, kappa=125.0 cm^-1
  gain at facet: 67.43 cm^-1
  gain at centre: 10.92 cm^-1
  side-mode spacing: 2.211 nm; frequency offset sign: +1
  margin with gain hole only: 8.67 cm^-1
  margin with index hole only: 13.73 cm^-1
Below limit: 0.283 mW single-mode state, margin=4.36 cm^-1
  simulated power outside main line: 9.91e-07 %
Above limit: 0.709 mW single-mode state, margin=-2.84 cm^-1
  simulated power outside main line: 44.9 %
Onset above limit, eigenvalue: 0.0567+8.6824j per transit
Onset above limit, propagated wave: 0.0575+8.6816j per transit
Strongest final line above: wavelength offset +0.005 nm, share 55.05 %
Second final line above: wavelength offset +30.275 nm, share 44.69 %
Neglected hole diffusion: 0.0625 %
Standing-wave gain grating left: 0.148 %
Gain compression at centre: 2.93 %
Carrier beating factor: 0.238 %
Gain slope (10 nm offset, 30 nm width): 4.91 %
Variation of differential recombination rate: 61.0 %
Threshold current, polynomial recombination: 6.00 mA
Threshold margin with 0.1% facets: 25.74 to 28.40 cm^-1
Heating bound (1.2 V, 80 K/W): 2.78 K
```
